Tougaard background subtraction for a film and its substrate

Tougaard's one-pass background subtraction recovers a photoelectron line when the emitters are spread uniformly in depth. Applied to a film on a substrate, it leaves these peak areas, each divided by the area from a bulk sample of the same emitter:

A_f = 1 − G_τ(W)  (film, surface-localised emitters)

A_s = G_τ(W)  (substrate, buried emitters)

Here W is how far the integration window reaches below a narrow line, τ is the film thickness in units of the escape depth, and G_τ(W) is the probability that an electron crossing the film loses at most W. The film area is too small and the substrate area too large, compared with the areas of electrons that lost nothing. Both errors can be removed: the two areas determine τ, and a recursive integration from high to low energy then restores both lines.

**The model and the naive scheme**

Electrons travel in straight lines to the surface at angle θ from its normal. An electron from depth x has path length x/cosθ. With inelastic mean free path λ, the mean number of losses on the way is

x/(λ cosθ) = x/L, where L = λ cosθ.

A film of thickness t therefore has τ = t/L. The mean free path and the loss law are taken to be the same in film and substrate, for both lines, and constant over the energy window. Elastic deflection, surface losses, noise and overlap of lines are left out. Losses caused by the creation of the core hole count as part of the primary line F, which has unit area. The subtraction and the restoration allow any shape of F, but the area formulas and the thickness found from them assume that F is narrow compared with the window, so strong losses of this kind would bias the thickness. Energies are in eV and lengths in nm.

The probability density for losing energy T in one event is Tougaard's two-parameter form, normalised to unit area:

k(T) = 2CT/(C + T²)².

This form suits solids with a broad loss spectrum, such as many transition metals, but not those with sharp plasmon peaks, such as aluminium.

The probability that one loss is at most W is

K(W) = ∫₀^W k(T) dT = W²/(C + W²).

Let u be the distance of an energy below the top of the recorded range. A convolution is then

(k∗J)(u) = ∫₀^u k(T) J(u−T) dT.

It collects electrons recorded at higher energy and moves them down by T. The naive scheme subtracts this from the measured spectrum J:

S = J − k∗J.

This pass is explicit, because its right-hand side contains measured data alone. Nothing found at one energy is needed at the next, so it is not yet a recursion.

**Why it works for a bulk sample and fails for a film**

Consider a thin plane of emitters under material of reduced depth τ. In a further step dτ, a fraction dτ of the electrons at each energy is lost to lower energies, and electrons from higher energies arrive:

dJ/dτ = −J + k∗J, with J = F at τ = 0.

The transform k̂(q) = ∫₀^∞ k(T)e^(−qT)dT, with q > 0, turns convolutions into products. The equation becomes dĴ/dτ = −(1−k̂)Ĵ, so that

Ĵ = P̂_τ F̂, with P̂_τ = exp[−τ(1−k̂)].

Expanding exp(τk̂) sorts the electrons by number of losses:

P_τ = e^(−τ)[δ + p_τ], with p_τ = Σ_(n≥1) τⁿ k^(∗n)/n!.

The delta function is the zero-loss part, and k^(∗n) is the density for the sum of n losses.

Now integrate over depth. Let n_e be the emission per unit depth. Since dx = L dτ, each layer has the common factor n_e L, which is also the recovered area of the bulk reference. After division by it,

bulk: Ĵ = F̂ ∫₀^∞ exp[−τ′(1−k̂)] dτ′ = F̂/(1−k̂)

film: Ĵ = F̂ ∫₀^τ exp[−τ′(1−k̂)] dτ′ = F̂(1−P̂_τ)/(1−k̂)

substrate: Ĵ = F̂ ∫_τ^∞ exp[−τ′(1−k̂)] dτ′ = F̂P̂_τ/(1−k̂).

The integrals converge because k̂ < 1 for q > 0. The naive scheme multiplies each transform by 1−k̂. The denominators cancel:

S_bulk = F

S_f = F − P_τ∗F = (1−e^(−τ))F − e^(−τ)p_τ∗F

S_s = P_τ∗F = e^(−τ)F + e^(−τ)p_τ∗F.

The same term e^(−τ)p_τ∗F appears with opposite signs. The scheme assumes the background of an endless solid. The film lacks the deep emitters that would have supplied part of that background, so too much is removed. The substrate lacks the shallow emitters that would have supplied electrons without losses, so too little is removed.

**Areas and the thickness they suggest**

For a line narrow compared with W, integrating P_τ from zero loss to W gives

G_τ(W) = e^(−τ)[1 + ∫₀^W p_τ(T) dT].

The areas stated at the start follow. They add up to 1 for every window that contains the line, so a wrong division between the layers does not show in their sum.

A simple thickness formula treats the areas as zero-loss areas, 1−e^(−τ) and e^(−τ). With the areas actually recovered it gives

t_app = L ln(1 + A_f/A_s) = L ln(1/G) = −L ln G_τ(W).

Since p_τ is positive for T > 0, G exceeds e^(−τ) for every W > 0, and t_app is less than t. Three limits show the size of this bias.

For small W, still wider than the line, K(W) ≈ W²/C and single losses dominate. Then G ≈ e^(−τ)(1 + τW²/C), and to first order in W²/C

t_app ≈ t(1 − W²/C).

For a thin film, put G = 1 at τ = 0 into the integrated balance equation. Its slope there is −1 + K(W) = −C/(C+W²), so

t_app ≈ t C/(C+W²).

The relative bias thus survives as the film becomes thin. For W → ∞, every electron is eventually counted, G → 1, and both A_f and t_app tend to zero.

**First repair: use the areas to find the depth**

Instead of ignoring losses inside the window, solve

G_τ(W) = A_s/(A_f + A_s).

The ratio cancels an intensity factor common to both normalised areas. To see that there is one root, integrate the balance equation for P_τ up to W:

dG_τ(W)/dτ = −G_τ(W) + ∫₀^W k(T) G_τ(W−T) dT.

Because G_τ(W−T) ≤ G_τ(W), the integral is at most K(W)G_τ(W). Therefore

dG_τ/dτ ≤ −[1−K(W)]G_τ = −[C/(C+W²)]G_τ < 0.

G falls strictly from 1 at τ = 0, and it lies below exp[−τC/(C+W²)], which tends to zero. Any measured fraction between 0 and 1 thus has one solution.

The same inequality limits the effect of an error δg in the area fraction. To first order,

|δt| = L|δg|/|dG/dτ| ≤ L|δg|(C+W²)/(C G).

A wider window raises both (C+W²)/C and G, so whether it makes the thickness more or less sensitive to an area error depends on both τ and W.

G requires p_τ. Summing repeated convolutions is unnecessary. From the loss series, 1 + p̂ = exp(τk̂). Differentiation with respect to q gives

p̂′ = τk̂′(1 + p̂).

Now −k̂′ is the transform of T k(T), and −p̂′ that of T p(T). Transforming back,

T p(T) = τ[T k(T) + ∫₀^T t k(t) p(T−t) dt].

Each value of p needs values at smaller losses alone. On a grid T_m = mh, with p_0 = 0, the trapezoidal rule gives

p_m = τ[k_m + (h/T_m) Σ_(j=1)^(m−1) T_j k_j p_(m−j)].

Both end terms of the integral vanish, one because t k(t) is zero at t = 0 and the other because p_0 = 0.

**Second repair: restore the line recursively**

With τ known, solve the two expressions for S for the undisturbed F:

substrate: F = e^τ S_s − p_τ∗F

film: F = [S_f + e^(−τ)p_τ∗F]/(1−e^(−τ)).

These are integral equations, since F stands on both sides. On the grid the convolution is

(p_τ∗F)_m = h Σ_(j=1)^m p_j F_(m−j).

The term j = 0, which would contain the unknown F_m, is absent because p_0 = 0. Starting above the line, where F is negligible, one moves down in energy and uses values already found. The half weight that the trapezoidal rule gives to the last term, j = m, does not matter because F_0 is negligible.

The order of operations is:

1. Subtract k∗J from both measured spectra.
2. Integrate both results over the same window below their lines and divide by the bulk reference areas.
3. Solve for τ, computing p and G by recursion at each trial value.
4. Compute p over the full range and restore each line from high to low energy.

For N energies, each recursion takes about N²/2 multiplications.

An error δ in τ has a recognisable effect. For the substrate, the restored transform is exp[δ(1−k̂)]F̂, so to first order

F_restored ≈ F + δ(F − k∗F).

The line is too high by the fraction δ and is followed by a false negative tail if δ > 0. For the film, differentiating the factor 1/(1−e^(−τ)) shows that the line height changes by the fraction −δ/(e^τ−1). For a thin film this is about −δ/τ, so the correction needs a small relative error in τ, not merely a small absolute one.

**A worked film**

Take λ = 3.0 nm and θ = 60°, so L = 3.0 × 0.5 = 1.50 nm. A film of 2.00 nm has τ = 2.00/1.50 = 1.3333. Let C = 1600 eV², which puts the most probable loss at √(C/3) = 23.1 eV. The line is a Gaussian of standard deviation 0.5 eV. The noise-free spectra were generated by Fourier transform and depth quadrature on a finer grid than the 0.1 eV grid of the algorithm, so the recursion was not tested on data made by itself.

The zero-loss areas are e^(−1.3333) = 0.2636 for the substrate and 0.7364 for the film. A window of 30 eV gives instead

A_f = 0.6014, A_s = 0.3986.

The unsubtracted areas show where the discrepancy arises. The substrate starts with 0.5164, of which 0.5164 − 0.2636 = 0.2528 is inelastic. The scheme removes 0.5164 − 0.3986 = 0.1178 and leaves 0.1350. The film starts with 0.8804, of which 0.1440 is inelastic, but the scheme removes 0.2790, which is 0.1350 too much. The excess and the deficit agree, as the common term in S_f and S_s requires.

The apparent thickness is

t_app = 1.50 × ln(1 + 0.6014/0.3986) = 1.38 nm,

which is 31% below the true value. With a 10 eV window the areas are 0.7155 and 0.2845, and t_app is 1.89 nm. With 100 eV they are 0.2775 and 0.7225, and t_app is 0.49 nm. The small-window formula gives 2.00 × (1 − 100/1600) = 1.88 nm for the first of these.

Solving the area equation for τ gives a thickness of 2.000 nm from each of the three windows. In this noise-free model the agreement checks the algorithm, not the accuracy of a measurement. For the 30 eV window, the error bound gives |δt| ≤ 1.50 × 0.01 × 2500/(1600 × 0.3986) ≈ 0.06 nm for an error of 0.01 in the area fraction. With real data, thicknesses that drift with the window would show that the loss law or another assumption does not fit. A steady thickness does not confirm the mean free path, since an error in λ scales all the values alike.

When the thickness from the 30 eV window is used in the second pass, both restored areas are 1.0000. The largest pointwise error is 6.4 × 10⁻⁶ per eV, compared with a line height of 0.7979 per eV.

Random walks of individual electrons, which use no energy grid, provide another test. They give a film area of 0.6019 ± 0.0004 and a substrate area of 0.4018 ± 0.0014, where the uncertainties are standard errors. The first lies about one standard error from the formula and the second about two. Both pass the test's limit of five, but the substrate comparison is a check at the level of one per cent, not of four digits. The finer check comes from the Fourier spectra.

**Thin marker planes**

A single plane of emitters separates depth from layer thickness. Its spectrum is J = P_τ∗F, where τ is now the reduced depth of the plane. The balance equation gives at once

S = J − k∗J = −dJ/dτ.

The part of J with n ≥ 1 losses has weight e^(−τ)τⁿ/n!. Minus its derivative is

e^(−τ)[τⁿ/n! − τ^(n−1)/(n−1)!] = e^(−τ)τ^(n−1)(τ−n)/n!.

Just below the line, single losses dominate and the tail is e^(−τ)(τ−1)k(T). It is negative for a plane shallower than L and positive for a deeper one. Dividing the tail 5 eV below the line by e^(−τ)k(T) gives −0.999, −0.003 and 0.999 for planes at 0, 1.5 and 3.0 nm, close to τ−1 = −1, 0 and 1.

The areas in a 30 eV window are 0.6400, 0.3612 and 0.1839, compared with zero-loss areas of 1.0000, 0.3679 and 0.1353. The surface value equals C/(C+W²) = 1600/2500. The deepest plane appears 36% too strong. The ratio of surface to deepest area is therefore 0.6400/0.1839 = 3.5, while the zero-loss ratio is 1.0000/0.1353 = 7.4. The plane at 1.5 nm comes out nearly right in this window because its single-loss error cancels and double losses within 30 eV are still rare, not because the scheme is valid for a plane.

**Why not adjust the background height instead?**

One could replace k by γk and choose γ so that the tail just below the line disappears. For the substrate, the product of P̂_τ and 1/(1−k̂) begins

e^(−τ)[1 + (1+τ)k̂ + (1+τ+τ²/2)k̂² + …].

Multiplication by 1−γk̂ removes the single-loss term if γ = 1+τ. The double-loss coefficient inside the bracket is then

1 + τ + τ²/2 − (1+τ)² = −τ − τ²/2,

which is negative. The adjusted background suits a short range below the line but removes too much where double losses matter. It also leaves the factor e^(−τ) in the line. The recursive pass treats both through the same τ.

The formulas above use a common λ and k. If the film and substrate have different loss laws, a single k no longer cancels the denominators of both spectra, and the areas need not add up to 1. The remedy is to subtract each line, and its bulk reference, with the law of the layer that emits it. The substrate spectrum is then F̂P̂_τ/(1−k̂_s), where k_s is the substrate's law and P_τ describes the crossing of the film. Multiplication by 1−k̂_s leaves P_τ∗F as before, so the area formulas and the recursion still hold, with p_τ computed from the film's law. If the two lines have very different kinetic energies, each needs its own λ and k. The film then has a different τ for each line, and again the areas need not add up to 1. Strong elastic deflection changes the distribution of path lengths, so a single τ no longer describes the crossing. With strong deflection, the depth integral must be set up anew before the recursion is used. With different kinetic energies, the formulas for each line remain valid with its own λ, k and τ, but the thickness equation for the combined areas does not. The numerical output below lists the values for all windows and planes.

Numbers as computed

```
Mean free path: 3.0 nm
Emission angle: 60 degrees
Escape depth L: 1.50 nm
True film thickness: 2.00 nm
Reduced thickness tau: 1.3333 (no unit)
Loss parameter C: 1600 eV^2
Most probable loss: 23.1 eV
Line standard deviation: 0.5 eV
Energy step: 0.1 eV
Zero-loss area, film: 0.7364 (bulk = 1)
Zero-loss area, substrate: 0.2636 (bulk = 1)
Largest error, bulk line after one pass: 8.6e-07 per eV
Window 10 eV: film area 0.7155, substrate area 0.2845 (bulk = 1)
Window 10 eV: G from recursion 0.2844 (no unit)
Window 10 eV: apparent thickness 1.886 nm, corrected 2.000 nm
Window 30 eV: film area 0.6014, substrate area 0.3986 (bulk = 1)
Window 30 eV: G from recursion 0.3986 (no unit)
Window 30 eV: apparent thickness 1.380 nm, corrected 2.000 nm
Window 100 eV: film area 0.2775, substrate area 0.7225 (bulk = 1)
Window 100 eV: G from recursion 0.7225 (no unit)
Window 100 eV: apparent thickness 0.488 nm, corrected 2.000 nm
Random walks, 30 eV: film area 0.6019 +/- 0.0004 (bulk = 1)
Random walks, 30 eV: substrate area 0.4018 +/- 0.0014 (bulk = 1)
Subtracted film spectrum 20 eV below line: -0.00599 per eV
Subtracted substrate spectrum 20 eV below line: 0.00599 per eV
Unsubtracted areas, 30 eV: film 0.8804, substrate 0.5164 (bulk line = 1)
Restored film area, 30 eV: 1.0000 (true = 1)
Restored film line, largest error: 1.1e-06 per eV
Restored substrate area, 30 eV: 1.0000 (true = 1)
Restored substrate line, largest error: 6.4e-06 per eV
Height of the true line: 0.7979 per eV
Marker at 0.0 nm: zero-loss area 1.0000, 30 eV area 0.6400 (emitted = 1)
Marker at 0.0 nm: tail ratio at 5 eV loss -0.999 (no unit)
Marker at 1.5 nm: zero-loss area 0.3679, 30 eV area 0.3612 (emitted = 1)
Marker at 1.5 nm: tail ratio at 5 eV loss -0.003 (no unit)
Marker at 3.0 nm: zero-loss area 0.1353, 30 eV area 0.1839 (emitted = 1)
Marker at 3.0 nm: tail ratio at 5 eV loss 0.999 (no unit)
```
